# Why wall-emitted electrons need flux-weighted, not half-Maxwellian, normal speeds: a numerical check

```python
# Result under test: electrons emitted from a wall with steady flux Gamma and
# normal-speed distribution g(v) per emitted electron have f(0,v) = Gamma*g(v)/v.
# A half-Maxwellian g gives a logarithmically divergent wall density;
# g = v*exp(-v^2/2) gives a half-Maxwellian f with finite density.
# Reduced units: speed in s = sqrt(kT/m), density in Gamma/s,
# phi = (energy gained from the field)/kT, length in kT/(force on electron).
import numpy as np
from scipy import constants as const
from scipy import special as sp
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)
ROOT_2PI = np.sqrt(2 * np.pi)


def g_half(v):
    return np.sqrt(2 / np.pi) * np.exp(-v * v / 2)


def g_flux(v):
    return v * np.exp(-v * v / 2)


def sample_half(count):
    return np.abs(rng.standard_normal(count))


def sample_flux(count):
    return np.sqrt(-2 * np.log1p(-rng.random(count)))


# Closed forms: point density and its integral from the wall, accelerating field
def n_half(phi):
    return sp.k0e(phi / 2) / ROOT_2PI


def n_flux(phi):
    return np.sqrt(np.pi / 2) * sp.erfcx(np.sqrt(phi))


def column_half(phi):
    z = phi / 2
    return np.sqrt(2 / np.pi) * (z * (sp.k0e(z) + sp.k1e(z)) - 1)


def column_flux(phi):
    root = np.sqrt(phi)
    return np.sqrt(np.pi / 2) * (sp.erfcx(root) - 1 + 2 * root / np.sqrt(np.pi))


def n_free_half(x_over_st):
    return sp.exp1(x_over_st**2 / 2) / ROOT_2PI


def piecewise_quad(func, edges):
    return sum(quad(func, a, b)[0] for a, b in zip(edges[:-1], edges[1:]))


def density_by_integral(g, phi):
    w = np.sqrt(2 * phi)
    edges = np.r_[0.0, np.geomspace(w, 40.0, 25)]
    return piecewise_quad(lambda v: g(v) / np.sqrt(v * v + w * w), edges)


def retarded_by_integral(g, phi):
    # outgoing plus returning electrons; integrable endpoint singularity
    w = np.sqrt(2 * phi)
    near = quad(lambda v: g(v) / np.sqrt(v + w), w, w + 1,
                weight='alg', wvar=(-0.5, 0))[0]
    far = quad(lambda v: g(v) / np.sqrt(v * v - w * w), w + 1, 40)[0]
    return 2 * (near + far)


# Velocity integrals against closed forms, both field directions
for phi in (1e-6, 0.01, 0.3, 2.5):
    assert np.isclose(density_by_integral(g_half, phi), n_half(phi), rtol=1e-6)
    assert np.isclose(density_by_integral(g_flux, phi), n_flux(phi), rtol=1e-6)
for phi in (0.01, 0.3, 2.5):
    expected = np.sqrt(2 / np.pi) * np.exp(-phi / 2) * sp.k0(phi / 2)
    assert np.isclose(retarded_by_integral(g_half, phi), expected, rtol=1e-6)
    expected = 2 * np.sqrt(np.pi / 2) * np.exp(-phi)
    assert np.isclose(retarded_by_integral(g_flux, phi), expected, rtol=1e-6)

# Logarithmic law near the wall, for points and for cell averages
log_law = (np.log(4 / 1e-6) - np.euler_gamma) / ROOT_2PI
assert abs(density_by_integral(g_half, 1e-6) - log_law) < 1e-4
cell_mean = quad(lambda p: density_by_integral(g_half, p), 1e-12, 1e-4,
                 epsrel=1e-5)[0] / 1e-4
cell_law = (np.log(4 / 1e-4) - np.euler_gamma + 1) / ROOT_2PI
assert abs(cell_mean - cell_law) < 2e-3
assert abs(column_half(1e-4) / 1e-4 - cell_law) < 2e-3

# Any g with g(0) > 0 diverges with coefficient g(0)/2 per unit of ln(1/phi)
rise = (density_by_integral(lambda v: np.exp(-v), 1e-10)
        - density_by_integral(lambda v: np.exp(-v), 1e-8))
assert abs(rise - 0.5 * np.log(100)) < 1e-3

# Field-free growth, and the divergent variance of the estimator sum(1/v)
for cut in (1e-4, 1e-2, 0.5):
    edges = np.geomspace(cut, 40, 25)
    value = piecewise_quad(lambda v: g_half(v) / v, edges)
    assert np.isclose(value, n_free_half(cut), rtol=1e-6)
    second = piecewise_quad(lambda v: g_flux(v) / v**2, edges)
    assert np.isclose(second, 0.5 * sp.exp1(cut**2 / 2), rtol=1e-6)


# Time-stepped particle simulation with unit acceleration
def particle_cells(sampler, edges, dt=0.01, per_step=1000, steps=800):
    x, v = np.empty(0), np.empty(0)
    totals, snapshots = np.zeros(len(edges)), 0
    for step in range(steps):
        x = x + v * dt + 0.5 * dt**2
        v = v + dt
        fresh = sampler(per_step)
        age = dt * rng.random(per_step)
        x = np.concatenate((x, fresh * age + 0.5 * age**2))
        v = np.concatenate((v, fresh + age))
        keep = x < edges[-1]
        x, v = x[keep], v[keep]
        if step >= 200:  # longest possible transit is sqrt(2)
            totals += [np.count_nonzero(x < edge) for edge in edges]
            snapshots += 1
    return np.diff(totals) / snapshots * dt / per_step / np.diff(edges)


cell_edges = np.array([0.0, 0.01, 0.1, 1.0])
pic_half = particle_cells(sample_half, cell_edges)
pic_flux = particle_cells(sample_flux, cell_edges)
theory_half = np.diff(np.r_[0, column_half(cell_edges[1:])]) / np.diff(cell_edges)
theory_flux = np.diff(np.r_[0, column_flux(cell_edges[1:])]) / np.diff(cell_edges)
# two percent covers several standard errors of the particle counts
assert np.allclose(pic_half, theory_half, rtol=0.02)
assert np.allclose(pic_flux, theory_flux, rtol=0.02)


# Field-free particles emitted for a time 50, observed in a box of length 1
def free_box(sampler, duration=50.0, count=2_000_000):
    v = sampler(count)
    energy = np.mean(v**2) / 2 + 1  # two tangential directions add kT
    inside = np.sort(v[v * duration * rng.random(count) < 1])
    cdf = sp.erf(inside / np.sqrt(2))
    rank = np.arange(1, inside.size + 1) / inside.size
    return inside.size / count * duration, np.max(np.abs(rank - cdf)), energy


box_half, ks_half, energy_half = free_box(sample_half)
box_flux, ks_flux, energy_flux = free_box(sample_flux)
box_theory = quad(lambda x: n_free_half(x / 50), 0, 1)[0]
assert abs(box_half / box_theory - 1) < 0.02
assert abs(box_flux / np.sqrt(np.pi / 2) - 1) < 0.02
# the slowest electrons have not yet filled the box: about one percent
assert ks_flux < 0.02 and ks_half > 0.3
assert abs(energy_half - 1.5) < 0.01 and abs(energy_flux - 2) < 0.01

# Worked example: secondary electrons at a biased electrode in N2 plasma
pressure_mtorr, gas_temp = 1.0, 300.0
sheath_volt, ion_ma_cm2, electron_yield = 200.0, 0.1, 0.1
emission_ev = 2.0
sigma_cm2 = 3e-15  # rough upper value for electron-N2 collisions
e, eps0 = const.e, const.epsilon_0
ion_mass = 28.0 * const.atomic_mass
ion_current = ion_ma_cm2 * 10  # A/m2
width = np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / ion_mass)
                * sheath_volt**1.5 / ion_current)
field = 4 * sheath_volt / (3 * width)  # V/m


def sheath_potential(x):
    return sheath_volt * (x / width)**(4 / 3)


# Child profile must satisfy Poisson's equation with the ion charge density
xt, dx = 0.6 * width, 1e-3 * width
curvature = (sheath_potential(xt + dx) - 2 * sheath_potential(xt)
             + sheath_potential(xt - dx)) / dx**2
ion_charge = ion_current / np.sqrt(2 * e * sheath_potential(xt) / ion_mass)
assert np.isclose(eps0 * curvature, ion_charge, rtol=1e-4)
slope = (sheath_potential(width + dx) - sheath_potential(width - dx)) / (2 * dx)
assert np.isclose(slope, field, rtol=1e-4)

speed = np.sqrt(emission_ev * e / const.m_e)  # m/s
flux = electron_yield * ion_current / e  # 1/(m2 s)
unit_density = flux / speed * 1e-6  # cm^-3
unit_length = emission_ev / field  # m
wall_density = np.sqrt(np.pi / 2) * unit_density

print("TESTS (density in units of flux/s)")
print("first-cell edge, reduced length:", cell_edges[1])
print(f"first cell, half-Maxwellian: PIC {pic_half[0]:.3f}, theory {theory_half[0]:.3f}")
print(f"first cell, flux-weighted: PIC {pic_flux[0]:.3f}, theory {theory_flux[0]:.3f}")
print(f"field-free box, half-Maxwellian: particles {box_half:.3f}, theory {box_theory:.3f}")
print(f"field-free box, flux-weighted: particles {box_flux:.3f}, steady {np.sqrt(np.pi/2):.3f}")
print(f"max CDF distance from half-Maxwellian: wrong {ks_half:.3f}, right {ks_flux:.3f}")
print(f"mean emitted energy / kT: wrong {energy_half:.3f}, right {energy_flux:.3f}")
print("EXAMPLE INPUTS")
print(f"N2 pressure {pressure_mtorr:.1f} mTorr, gas temperature {gas_temp:.0f} K")
print(f"sheath voltage {sheath_volt:.0f} V, ion current {ion_ma_cm2:.2f} mA/cm2")
print(f"electron yield {electron_yield:.2f}, emission temperature {emission_ev:.1f} eV")
print("EXAMPLE RESULTS")
print(f"Child sheath width: {width*1e3:.2f} mm")
print(f"wall field: {field/100:.1f} V/cm")
print(f"thermal speed s: {speed*100:.3e} cm/s")
print(f"emitted electron flux: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"flux/s: {unit_density:.3e} cm^-3")
print(f"correct wall density: {wall_density:.3e} cm^-3")
for micron in (100, 10, 1):
    phi = micron * 1e-6 / unit_length
    point_w, point_r = n_half(phi) * unit_density, n_flux(phi) * unit_density
    mean_w = column_half(phi) / phi * unit_density
    mean_r = column_flux(phi) / phi * unit_density
    print(f"x or cell = {micron} um: phi = {phi:.4f}")
    print(f"  point density: wrong {point_w:.3e}, right {point_r:.3e} cm^-3")
    print(f"  first-cell mean: wrong {mean_w:.3e}, right {mean_r:.3e} cm^-3")
    print(f"  first-cell ratio wrong/right: {mean_w/mean_r:.3f}")
print(f"wrong-density rise per halving of small cell: "
      f"{np.log(2)/ROOT_2PI*unit_density:.3e} cm^-3")
for microsec in (0.1, 1.0, 10.0):
    grown = n_free_half(1e-3 / (speed * microsec * 1e-6)) * unit_density
    print(f"field off, no collisions or space charge, x = 1 mm, t = {microsec:.1f} us: wrong density {grown:.3e} cm^-3")

# Sizes of neglected effects, for a window of 100 um next to the wall
window = 100e-6
phi_window = window / unit_length
torr = const.atm / 760
gas_density = pressure_mtorr * 1e-3 * torr / (const.k * gas_temp) * 1e-6
free_path = 1 / (gas_density * sigma_cm2)  # cm
normal = sample_flux(400_000)
tangential_sq = np.sum(rng.standard_normal((2, normal.size))**2, axis=0)
final_normal = np.sqrt(normal**2 + 2 * phi_window)
path_bound = np.mean((final_normal - normal)
                     * np.sqrt(final_normal**2 + tangential_sq)) * unit_length * 100
field_drop = 1 - (1 - window / width)**(1 / 3)
charge_scale = e * flux / speed * unit_length / eps0 / field
image_strength = e / (16 * np.pi * eps0)  # V m
barrier_x = np.sqrt(image_strength / field)
found = minimize_scalar(lambda y: image_strength / (y * 1e-9) + field * y * 1e-9,
                        bounds=(1, 1000), method='bounded')
assert np.isclose(found.x * 1e-9, barrier_x, rtol=1e-3)
mono_speed = 2.0  # reduced speed whose energy is 2 kT
mono_density = quad(lambda mu: 2 * mu / (mono_speed * mu), 0, 1)[0]

print("NEGLECTED EFFECTS")
print(f"assumed electron-N2 cross section: {sigma_cm2:.1e} cm2")
print(f"electron mean free path: {free_path:.2f} cm")
print(f"collisions per electron in 100 um window, upper: {100*path_bound/free_path:.3f} %")
print(f"sheath width / mean free path: {100*width*100/free_path:.2f} %")
print(f"sheath-field change over 100 um: {100*field_drop:.2f} %")
print(f"emitted-charge field from window alone / wall field, right: {charge_scale*column_flux(phi_window):.2e}")
print(f"emitted-charge field from window alone / wall field, wrong: {charge_scale*column_half(phi_window):.2e}")
print(f"image-barrier distance: {barrier_x*1e9:.1f} nm")
print(f"image-barrier lowering: {2*field*barrier_x*1e3:.2f} meV")
print(f"wall density, monoenergetic cosine / Maxwellian: "
      f"{mono_density/np.sqrt(np.pi/2):.3f}")
print("all good")
```

It prints:

```
TESTS (density in units of flux/s)
first-cell edge, reduced length: 0.01
first cell, half-Maxwellian: PIC 2.562, theory 2.565
first cell, flux-weighted: PIC 1.163, theory 1.165
field-free box, half-Maxwellian: particles 3.963, theory 3.966
field-free box, flux-weighted: particles 1.246, steady 1.253
max CDF distance from half-Maxwellian: wrong 0.508, right 0.009
mean emitted energy / kT: wrong 1.500, right 2.000
EXAMPLE INPUTS
N2 pressure 1.0 mTorr, gas temperature 300 K
sheath voltage 200 V, ion current 0.10 mA/cm2
electron yield 0.10, emission temperature 2.0 eV
EXAMPLE RESULTS
Child sheath width: 5.41 mm
wall field: 493.3 V/cm
thermal speed s: 5.931e+07 cm/s
emitted electron flux: 6.242e+13 cm^-2 s^-1
flux/s: 1.052e+06 cm^-3
correct wall density: 1.319e+06 cm^-3
x or cell = 100 um: phi = 2.4666
  point density: wrong 4.387e+05, right 4.094e+05 cm^-3
  first-cell mean: wrong 6.929e+05, right 5.789e+05 cm^-3
  first-cell ratio wrong/right: 1.197
x or cell = 10 um: phi = 0.2467
  point density: wrong 1.055e+06, right 8.143e+05 cm^-3
  first-cell mean: wrong 1.422e+06, right 9.508e+05 cm^-3
  first-cell ratio wrong/right: 1.496
x or cell = 1 um: phi = 0.0247
  point density: wrong 1.918e+06, right 1.114e+06 cm^-3
  first-cell mean: wrong 2.327e+06, right 1.178e+06 cm^-3
  first-cell ratio wrong/right: 1.975
wrong-density rise per halving of small cell: 2.910e+05 cm^-3
field off, no collisions or space charge, x = 1 mm, t = 0.1 us: wrong density 3.477e+06 cm^-3
field off, no collisions or space charge, x = 1 mm, t = 1.0 us: wrong density 5.410e+06 cm^-3
field off, no collisions or space charge, x = 1 mm, t = 10.0 us: wrong density 7.344e+06 cm^-3
NEGLECTED EFFECTS
assumed electron-N2 cross section: 3.0e-15 cm2
electron mean free path: 10.36 cm
collisions per electron in 100 um window, upper: 0.153 %
sheath width / mean free path: 5.22 %
sheath-field change over 100 um: 0.62 %
emitted-charge field from window alone / wall field, right: 2.12e-05
emitted-charge field from window alone / wall field, wrong: 2.54e-05
image-barrier distance: 85.4 nm
image-barrier lowering: 8.43 meV
wall density, monoenergetic cosine / Maxwellian: 0.798
all good
```
